\section*{Why does mean field put the O 1s hole of O$_2$ on one atom?}

\textbf{Question.} I am setting up a small model of O 1s photoemission from O$_2$ as an oxidation process gas. The two atoms are equivalent, so the frozen core orbitals are $1\sigma_g$ and $1\sigma_u$, and a hole in either of them sits half on each atom. I then let the valence electrons relax around the hole in a mean-field treatment. I was told that a hole spread over $N$ equivalent atoms gets back $1/N$ of the relaxation energy of a hole held on one atom, and that the symmetric solution can become unstable for this reason.

Where does the $1/N$ come from? At what ratio of relaxation energy to $g$--$u$ splitting does the symmetric solution fail, and how far does the hole then localise? I would like to see two derivations that do not lean on each other, and to know what each one assumes.

\section*{Answer}

\subsection*{Conventions and result}

Let $|i\rangle$ be the state of the ion with the 1s hole on atom $i$ and the valence electrons frozen. These states are taken as orthonormal. The hole populations $n_i$ add up to 1. Three quantities fix the model:
\begin{itemize}
\item $R>0$ is the energy gained when the valence electrons relax around a hole held on one atom.
\item $2t>0$ is the splitting of the two frozen hole states of the diatomic. The sign of $|2\rangle$ is chosen so that the matrix element between $|1\rangle$ and $|2\rangle$ is $-t$.
\item $m=n_1-n_2$ measures localisation: $m=0$ for the symmetric hole, $m=\pm1$ for a hole on one atom.
\end{itemize}
Energies of the ion are counted from the mean of the two frozen hole states. The coupling of the hole's spin to the valence spins is left out.

A hole spread evenly over $N$ atoms has the relaxation energy $R/N$. For two atoms the mean-field energy is
\begin{equation}
E(m)=-\frac{R}{2}\,(1+m^2)-t\sqrt{1-m^2}.
\label{eq:E}
\end{equation}
The symmetric solution is the minimum for $R\le t$. For $R>t$ it is unstable, and the minima lie at
\begin{equation}
m^2=1-\left(\frac{t}{R}\right)^2 .
\label{eq:m}
\end{equation}
In terms of the full splitting, the hole localises when $2t<2R$.

\subsection*{Derivation 1: minimise the energy of a product state}

Give each atom one harmonic screening mode, with quantum $\hbar\omega$ and operators $b_i$, $b_i^\dagger$, which stands for the polarisation of the valence electrons around that atom. The mode is pushed when the hole is on its own atom:
\begin{equation}
H=T+\sum_{i=1}^{N}\left[\hbar\omega\, b_i^\dagger b_i-g\,|i\rangle\langle i|\,(b_i+b_i^\dagger)\right].
\label{eq:H}
\end{equation}
Here $T$ moves the hole between atoms, $g$ is a real coupling energy, and the zero-point energy has been dropped.

\textbf{Step 1: identify $R$.} Hold the hole on atom $i$. Completing the square in the mode of that atom gives
\begin{equation}
\hbar\omega\, b_i^\dagger b_i-g(b_i+b_i^\dagger)
=\hbar\omega\left(b_i^\dagger-\frac{g}{\hbar\omega}\right)\left(b_i-\frac{g}{\hbar\omega}\right)-\frac{g^2}{\hbar\omega}.
\end{equation}
The first term on the right cannot be negative, and it vanishes in the displaced ground state of the mode. Before relaxation the mode is in its undisplaced ground state, with energy zero. The gain is therefore $R=g^2/\hbar\omega$.

\textbf{Step 2: relax around a spread hole.} The mean-field premise is that hole and screening share no correlation, so the state is a product,
\begin{equation}
|\Psi\rangle=\Big(\sum_i c_i|i\rangle\Big)\otimes|\chi\rangle,\qquad n_i=|c_i|^2 .
\end{equation}
In this state the screening modes feel the average hole population. The projector $|i\rangle\langle i|$ in Eq.~\eqref{eq:H} is replaced by $n_i$, and the push on mode $i$ becomes $g n_i$. The same completion of the square, with $g$ replaced by $gn_i$, gives the lowest energy over all $|\chi\rangle$:
\begin{equation}
E=\langle T\rangle-R\sum_{i=1}^{N} n_i^2 .
\label{eq:functional}
\end{equation}

\textbf{Step 3: read off the $1/N$.} For an even spread, $n_i=1/N$, and
\begin{equation}
R\sum_{i=1}^{N}\frac{1}{N^2}=\frac{R}{N}.
\end{equation}
Each atom sees $1/N$ of the hole and gains $1/N^2$ of the local relaxation energy; there are $N$ such atoms. By the Cauchy--Schwarz inequality $\sum_i n_i^2\ge 1/N$, so the even spread has the smallest relaxation energy of all distributions. What favours it is the hopping term $\langle T\rangle$.

\textbf{Step 4: specialise to two atoms.} Write
\begin{equation}
c_1=\sqrt{\frac{1+m}{2}},\qquad c_2=e^{i\varphi}\sqrt{\frac{1-m}{2}} .
\end{equation}
Then $\langle T\rangle=-2t\,\mathrm{Re}(c_1^*c_2)=-t\sqrt{1-m^2}\cos\varphi$, which is lowest at $\varphi=0$. The populations give $n_1^2+n_2^2=(1+m^2)/2$. Putting both into Eq.~\eqref{eq:functional} yields Eq.~\eqref{eq:E}.

\textbf{Step 5: find the minima.} The first two derivatives are
\begin{equation}
\frac{dE}{dm}=m\left(\frac{t}{\sqrt{1-m^2}}-R\right),\qquad
\frac{d^2E}{dm^2}=\frac{t}{(1-m^2)^{3/2}}-R .
\label{eq:derivs}
\end{equation}
At $m=0$ the curvature is $t-R$.

If $R\le t$, the bracket in the first derivative is positive for every $m\neq0$. The energy rises on both sides of $m=0$, and the symmetric solution is the minimum.

If $R>t$, the curvature at $m=0$ is negative. The bracket vanishes at $\sqrt{1-m^2}=t/R$, which is Eq.~\eqref{eq:m}. The curvature there is
\begin{equation}
\frac{d^2E}{dm^2}=\frac{R\,(R^2-t^2)}{t^2}>0,
\end{equation}
so both roots are minima. Their energy is $-R-t^2/(2R)$, against $-R/2-t$ for the symmetric solution. Localisation lowers the energy of the ion by
\begin{equation}
\Delta=\frac{(R-t)^2}{2R}.
\label{eq:gain}
\end{equation}

\subsection*{Derivation 2: follow the hole level and add up the work}

This route uses no screening modes and no energy functional. It starts from two statements about the energy level of the hole.
\begin{itemize}
\item A static hole charge $q$ on an atom, in units of one full hole, lowers the hole level on that atom by $sq$ and leaves the level on other atoms unchanged.
\item Adding a further hole charge $d\lambda$ to a level $\varepsilon$ changes the energy by $dE=\varepsilon\,d\lambda$.
\end{itemize}

\textbf{Step 1: fix the slope $s$.} Build up the hole on one isolated atom, with its frozen level at zero. At charge $\lambda$ the level is $-s\lambda$, so the total energy is
\begin{equation}
\int_0^1(-s\lambda)\,d\lambda=-\frac{s}{2}.
\end{equation}
This must equal $-R$, hence $s=2R$.

\textbf{Step 2: charge $N$ atoms evenly.} At total charge $\lambda$ each atom carries $\lambda/N$. All site levels drop by the same $2R\lambda/N$, so the evenly spread state remains an eigenstate. With its frozen level called $\varepsilon_0$,
\begin{equation}
E=\int_0^1\left(\varepsilon_0-\frac{2R\lambda}{N}\right)d\lambda=\varepsilon_0-\frac{R}{N}.
\end{equation}
The $1/N$ appears here because the level drops $N$ times more slowly during charging. For the lower state of two atoms $\varepsilon_0=-t$, which gives $E(0)=-t-R/2$.

\textbf{Step 3: hold the hole off centre.} Apply a bias that lowers the hole level on atom 1 by $h$ and raises it on atom 2 by $h$. For a full hole with populations $(1\pm m)/2$, the level matrix is
\begin{equation}
F=\begin{pmatrix}-h-R(1+m)&-t\\-t&h-R(1-m)\end{pmatrix}
=-R\,\mathbf{1}-\begin{pmatrix}B&t\\t&-B\end{pmatrix},
\end{equation}
with $B=h+Rm$. The lower eigenvalue is $-R-\sqrt{B^2+t^2}$, and its eigenvector has the population difference $B/\sqrt{B^2+t^2}$. Self-consistency requires this to be the $m$ that was put in:
\begin{equation}
m=\frac{h+Rm}{\sqrt{(h+Rm)^2+t^2}} .
\label{eq:scf}
\end{equation}
Solving for the bias gives
\begin{equation}
h(m)=\frac{t\,m}{\sqrt{1-m^2}}-Rm .
\label{eq:h}
\end{equation}

\textbf{Step 4: remove the bias.} The solutions of $h(m)=0$ are $m=0$ and, for $R>t$, $\sqrt{1-m^2}=t/R$. The second is Eq.~\eqref{eq:m}, now obtained as a self-consistent eigenvector.

The slope of $h$ decides stability. Near $m=0$, $h\approx(t-R)m$. For $R<t$ a small shift of the hole towards atom 1 has to be held by a bias towards atom 1, so the hole returns when the bias is removed. For $R>t$ the sign is reversed: the bias must push the hole back towards atom 2, and without it the hole runs further towards atom 1.

\textbf{Step 5: integrate the work.} The energy including the bias is $G=E-hm$. Along the self-consistent solutions the Hellmann--Feynman theorem gives $dG=-m\,dh$, and therefore $dE=h\,dm$. Starting from the symmetric hole of Step 2,
\begin{equation}
E(m)=-t-\frac{R}{2}+\int_0^m h(m')\,dm'
=-t-\frac{R}{2}+t\left(1-\sqrt{1-m^2}\right)-\frac{Rm^2}{2}.
\end{equation}
The two terms in $t$ without a root cancel, and Eq.~\eqref{eq:E} remains. At $R=t$ it has zero curvature at $m=0$, in line with the vanishing slope of $h$.

\subsection*{Numbers for a model O$_2$}

Take an assumed local relaxation energy $R=$ 20 eV and an assumed frozen splitting $2t=$ 50 meV, so that $t=$ 25.0 meV. The results below belong to this model.

The ratio $R/t$ is 800, far on the localised side of the threshold. If inversion symmetry is imposed, the hole has the relaxation energy $R/2=$ 10.0 eV. If it is lifted, the ion energy drops by $\Delta=$ 9.98 eV according to Eq.~\eqref{eq:gain}. The binding energy is the energy of the ion minus that of the neutral molecule, so the symmetric solution places the O 1s binding energy higher by the same $\Delta$.

The population left on the other atom is $(1-m)/2$, here 0.391 parts per million. To keep the symmetric solution stable with this $R$, the frozen splitting would have to be at least $2R=$ 40.0 eV.

The onset itself is gradual. Equation~\eqref{eq:m} can be written $m^2=(R-t)(R+t)/R^2$, so $m$ grows from zero as $\sqrt{2(R-t)/t}$ just above the threshold. At $R=2t$ it has reached 0.866.

If you solve Eq.~\eqref{eq:scf} without bias by repeated substitution, a small starting $m$ is multiplied by $R/t$ in each cycle. For $R>t$ it grows away from zero. A start with $m=0$ stays there, so a symmetric starting guess can hide the lower solution.

\subsection*{What each route assumes}

\textbf{Both routes} use one hole state per atom, equivalent atoms, and a response that is linear in the hole charge and confined to the atom carrying that charge. The last premise can be relaxed. Let a hole charge on one atom of the pair also lower the level on the other, with slope $2R'$. The relaxation term becomes
\begin{equation}
-R(n_1^2+n_2^2)-2R'n_1n_2=-\frac{R+R'}{2}-\frac{R-R'}{2}\,m^2 .
\end{equation}
Screening shared by both atoms lowers every solution alike, and $R$ is replaced by $R-R'$ in the condition for localisation and in Eq.~\eqref{eq:m}.

\textbf{Derivation 1} assumes in addition that the screening is a set of harmonic modes and that the state is a product. The product premise is what breaks the symmetry. To see this, let $P$ exchange the two atoms together with their modes; it commutes with $H$. Let $|A\rangle$ be the product state at one minimum, with energy $E_A$, and $|B\rangle=P|A\rangle$ its mirror image. Their overlap $S$ is real, and $|S|\le t/R<1$, since the hole parts overlap by $\sqrt{1-m^2}=t/R$. With $K=\langle A|H|B\rangle$, also real, the combinations $|A\rangle\pm|B\rangle$ have the energies
\begin{equation}
E_\pm=\frac{E_A\pm K}{1\pm S},\qquad (1+S)E_++(1-S)E_-=2E_A .
\end{equation}
A weighted mean of $E_+$ and $E_-$ equals $E_A$, so at least one of them is no higher than $E_A$. Both combinations have definite parity and hence $\langle n_1-n_2\rangle=0$. Once hole and screening may be correlated, the energy of the localised solution is thus available to a state without a net shift of the hole. The one-sided hole is a property of the mean-field solution and does not show that an eigenstate of O$_2^+$ is polar.

\textbf{Derivation 2} assumes nothing about the nature of the screening. It needs the linear level shift, the rule $dE=\varepsilon\,d\lambda$ for fractional hole charge, and the Hellmann--Feynman theorem along self-consistent solutions. Its mean-field premise sits in the level matrix, where the hole responds to its own average populations.